# How Wide Is a Diffraction Order from a Ten-Micrometre Grating Target?: a program that tests the result

```python
"""Angular half-width of a diffraction order from a finite grating target.

Result under test: for N identical grooves of pitch p, uniformly lit, the first
zeros beside an order at exit angle theta_m obey
    sin(theta) = sin(theta_m) +/- wavelength / W,    W = N p,
so the half-width is about wavelength / (W cos(theta_m)).
Angles are measured from the surface normal; lengths are in nm.
The direct side adds cylindrical waves over true distances to a detector.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH = 500.0
PITCH = 1000.0
GROOVES = 10
WIDTH = GROOVES * PITCH
FAR = 1.0e9
SAMPLES = 50
LINE_REFLECTANCE = 0.3 * np.exp(1.2j)
SPACE_REFLECTANCE = 0.5


def make_target(grooves, pitch):
    """Midpoints and complex amplitude reflectance of a line-space grating."""
    cell = np.full(SAMPLES, SPACE_REFLECTANCE, dtype=complex)
    cell[:int(0.4 * SAMPLES)] = LINE_REFLECTANCE
    step = pitch / SAMPLES
    x = (np.arange(grooves * SAMPLES) + 0.5) * step - grooves * pitch / 2
    return x, np.tile(cell, grooves)


def intensity(angle_deg, x, reflectance, sine_in,
              wavelength=WAVELENGTH, distance=FAR):
    """Intensity on an arc around the target, from a sum of wavelets."""
    k = 2 * np.pi / wavelength
    angle = np.radians(np.atleast_1d(angle_deg))[:, None]
    path = np.hypot(x - distance * np.sin(angle), distance * np.cos(angle))
    source = reflectance * np.exp(1j * k * x * sine_in)
    field = np.sum(source * np.exp(1j * k * (path - distance))
                   / np.sqrt(path / distance), axis=1)
    return np.abs(field) ** 2


def first_minimum(x, reflectance, sine_in, start_deg, side):
    """Distance in degrees from the order to its first intensity minimum."""
    offsets = np.arange(0.0, 8.0, 0.02)
    values = intensity(start_deg + side * offsets, x, reflectance, sine_in)
    is_minimum = (values[1:-1] < values[:-2]) & (values[1:-1] < values[2:])
    index = np.flatnonzero(is_minimum)[0] + 1
    found = minimize_scalar(
        lambda d: intensity(start_deg + side * d, x, reflectance, sine_in)[0],
        bounds=(offsets[index - 1], offsets[index + 1]), method="bounded",
        options={"xatol": 1e-8})
    return found.x


def formula_half_width(exit_deg, width, side):
    sine = np.sin(np.radians(exit_deg)) + side * WAVELENGTH / width
    return abs(np.degrees(np.arcsin(sine)) - exit_deg)


print(f"wavelength: {WAVELENGTH:.0f} nm")
print(f"pitch: {PITCH:.0f} nm; number of grooves: {GROOVES}")
print(f"target width: {WIDTH:.0f} nm")
print(f"wavelength / width: {WAVELENGTH / WIDTH:.4f} rad")

# Zero positions for several widths, pitches and exit directions.
cases = [(10, 1000.0, 0.0), (10, 1000.0, 30.0), (10, 1000.0, 60.0),
         (16, 625.0, 0.0), (20, 1000.0, 0.0)]
for grooves, pitch, exit_deg in cases:
    x, reflectance = make_target(grooves, pitch)
    width = grooves * pitch
    sine_in = np.sin(np.radians(exit_deg)) - WAVELENGTH / pitch
    direct = [first_minimum(x, reflectance, sine_in, exit_deg, side)
              for side in (-1, 1)]
    formula = [formula_half_width(exit_deg, width, side) for side in (-1, 1)]
    assert np.allclose(direct, formula, rtol=0, atol=1e-3)
    simple = np.degrees(WAVELENGTH / (width * np.cos(np.radians(exit_deg))))
    if exit_deg <= 30:
        assert abs(np.mean(direct) / simple - 1) < 0.01
    print(f"N={grooves}, pitch={pitch:.0f} nm, exit={exit_deg:.0f} deg:")
    print(f"  direct, lower/upper side: {direct[0]:.3f} / {direct[1]:.3f} deg")
    print(f"  arcsine formula: {formula[0]:.3f} / {formula[1]:.3f} deg")
    print(f"  cosine estimate: {simple:.3f} deg")

# Main example: the first order leaves along the normal.
x, reflectance = make_target(GROOVES, PITCH)
sine_in = -WAVELENGTH / PITCH
incidence_deg = np.degrees(np.arcsin(sine_in))
half_width = first_minimum(x, reflectance, sine_in, 0.0, 1)
assert 2.5 < half_width < 3.5
peak = intensity(0.0, x, reflectance, sine_in)[0]
x_one, reflectance_one = make_target(1, PITCH)
peak_one = intensity(0.0, x_one, reflectance_one, sine_in)[0]
assert abs(peak / peak_one / GROOVES**2 - 1) < 1e-4
print(f"incidence angle in main example: {incidence_deg:.1f} deg")
print(f"main half-width to first zero: {half_width:.3f} deg")
print(f"main half-width to first zero: {np.radians(half_width):.5f} rad")
print(f"intensity at order angle, 10 grooves / 1 groove: {peak / peak_one:.2f}")
next_order = np.degrees(np.arcsin(sine_in + 2 * WAVELENGTH / PITCH))
print(f"exit angle of second order: {next_order:.1f} deg")

# Half maximum of the groove sum, compared with the many-groove limit.
centres = (np.arange(GROOVES) + 0.5) * PITCH - WIDTH / 2
ones = np.ones(GROOVES)
array_peak = intensity(0.0, centres, ones, sine_in)[0]
half_max = brentq(lambda a: intensity(a, centres, ones, sine_in)[0]
                  / array_peak - 0.5, 0.1, 2.5)
sinc_root = brentq(lambda q: np.sinc(q)**2 - 0.5, 0.1, 0.9)
half_max_limit = np.degrees(np.arcsin(sinc_root * WAVELENGTH / WIDTH))
assert abs(half_max / half_max_limit - 1) < 0.01
print(f"sinc-squared half-maximum coefficient: {sinc_root:.4f}")
print(f"half-width at half maximum, groove sum: {half_max:.3f} deg")
print(f"half-width at half maximum, many grooves: {half_max_limit:.3f} deg")

# Effects that move the minimum.
spot_radius = 15000.0
gaussian = reflectance * np.exp(-(x / spot_radius)**2)
gaussian_width = first_minimum(x, gaussian, sine_in, 0.0, 1)
step = PITCH / SAMPLES
x_wide = np.arange(-60000.0 + step / 2, 60000.0, step)
wide = np.full(x_wide.size, SPACE_REFLECTANCE, dtype=complex)
wide[np.abs(x_wide) < WIDTH / 2] = reflectance
wide *= np.exp(-(x_wide / spot_radius)**2)
surround_width = first_minimum(x_wide, wide, sine_in, 0.0, 1)
weak_ends = reflectance.copy()
weak_ends[:SAMPLES] *= 0.8
weak_ends[-SAMPLES:] *= 0.8
ends_width = first_minimum(x, weak_ends, sine_in, 0.0, 1)
for changed in (gaussian_width, surround_width, ends_width):
    assert 0 < changed - half_width < 0.1 * half_width
edge_intensity = np.exp(-2 * (WIDTH / 2 / spot_radius)**2)
print(f"Gaussian spot amplitude 1/e radius: {spot_radius:.0f} nm")
print(f"spot intensity at target edge / centre: {edge_intensity:.3f}")
print(f"upper-side shift, Gaussian spot: {gaussian_width - half_width:.3f} deg")
print(f"upper-side shift, spot and flat surroundings: "
      f"{surround_width - half_width:.3f} deg")
print(f"shift, end grooves 20% weaker: {ends_width - half_width:.3f} deg")

# Effects that put light into the nominal zero.
zero_deg = formula_half_width(0.0, WIDTH, 1)
probe = np.array([0.0, zero_deg])
bandwidth = 5.0
wavelengths = WAVELENGTH + np.linspace(-0.5, 0.5, 41) * bandwidth
band = np.mean([intensity(probe, x, reflectance, sine_in, wavelength=w)
                for w in wavelengths], axis=0)
source_half_angle = 0.5
incidences = incidence_deg + np.linspace(-1, 1, 41) * source_half_angle
spread = np.mean([intensity(probe, x, reflectance, np.sin(np.radians(a)))
                  for a in incidences], axis=0)
near_distance = WIDTH**2 / WAVELENGTH
near = intensity(probe, x, reflectance, sine_in, distance=near_distance)
far = intensity(probe, x, reflectance, sine_in)
assert far[1] / far[0] < 1e-6
assert near[1] / near[0] > 1e-3
assert band[1] / band[0] < 0.05 and spread[1] / spread[0] < 0.05
band_smear = np.degrees(np.arcsin(sine_in + wavelengths[-1] / PITCH)
                        - np.arcsin(sine_in + wavelengths[0] / PITCH))
print(f"full bandwidth: {bandwidth:.1f} nm; order smear: {band_smear:.3f} deg")
print(f"upper zero / peak, bandwidth: {100 * band[1] / band[0]:.3f} %")
print(f"source half-spread: {source_half_angle:.1f} deg")
print(f"upper zero / peak, source spread: {100 * spread[1] / spread[0]:.3f} %")
print(f"width squared / wavelength: {near_distance:.0f} nm")
print(f"upper zero / peak at that distance: {100 * near[1] / near[0]:.2f} %")
print("success")
```

Running it gives:

```
wavelength: 500 nm
pitch: 1000 nm; number of grooves: 10
target width: 10000 nm
wavelength / width: 0.0500 rad
N=10, pitch=1000 nm, exit=0 deg:
  direct, lower/upper side: 2.866 / 2.866 deg
  arcsine formula: 2.866 / 2.866 deg
  cosine estimate: 2.865 deg
N=10, pitch=1000 nm, exit=30 deg:
  direct, lower/upper side: 3.256 / 3.367 deg
  arcsine formula: 3.256 / 3.367 deg
  cosine estimate: 3.308 deg
N=10, pitch=1000 nm, exit=60 deg:
  direct, lower/upper side: 5.311 / 6.352 deg
  arcsine formula: 5.311 / 6.352 deg
  cosine estimate: 5.730 deg
N=16, pitch=625 nm, exit=0 deg:
  direct, lower/upper side: 2.866 / 2.866 deg
  arcsine formula: 2.866 / 2.866 deg
  cosine estimate: 2.865 deg
N=20, pitch=1000 nm, exit=0 deg:
  direct, lower/upper side: 1.433 / 1.433 deg
  arcsine formula: 1.433 / 1.433 deg
  cosine estimate: 1.432 deg
incidence angle in main example: -30.0 deg
main half-width to first zero: 2.866 deg
main half-width to first zero: 0.05002 rad
intensity at order angle, 10 grooves / 1 groove: 100.00
exit angle of second order: 30.0 deg
sinc-squared half-maximum coefficient: 0.4429
half-width at half maximum, groove sum: 1.275 deg
half-width at half maximum, many grooves: 1.269 deg
Gaussian spot amplitude 1/e radius: 15000 nm
spot intensity at target edge / centre: 0.801
upper-side shift, Gaussian spot: 0.064 deg
upper-side shift, spot and flat surroundings: 0.068 deg
shift, end grooves 20% weaker: 0.115 deg
full bandwidth: 5.0 nm; order smear: 0.286 deg
upper zero / peak, bandwidth: 0.114 %
source half-spread: 0.5 deg
upper zero / peak, source spread: 0.881 %
width squared / wavelength: 200000 nm
upper zero / peak at that distance: 2.68 %
success
```
